# Thermodynamic concentration limit of a luminescent collector in diffuse light

Suppose a small solar cell is fixed to the edge of a large dyed plate under an overcast sky. Two simple estimates of the light reaching the cell both fail. Photon conservation alone allows the flux per area to grow with the plate-to-cell area ratio without end. The étendue bound for lenses and mirrors says instead that diffuse light cannot be concentrated at all in a given medium. The first estimate ignores entropy; the second assumes that the light exchanges none with matter. A dye that absorbs at one frequency and emits at a lower one does exchange entropy, and the heat it releases sets a new limit. That limit lies far above the passive one when the shift in photon energy is many times the thermal energy, and it stays finite only below a threshold shift derived later.

## The estimate

Let the dye absorb at angular frequency $\omega_1$ and emit at $\omega_2<\omega_1$. Atomic units are used in the algebra, so $\hbar=1$ and a frequency is also a photon energy. The thermal energy of the surroundings is $kT$, and entropies are in units of $k$. The Stokes shift is

$$\Delta=\omega_1-\omega_2 .$$

Concentrating dilute light by a factor $C$ puts the same photons into $C$ times fewer modes. Each photon then has $C$ times fewer places to be, and its entropy falls by about $\ln C$. The heat $\Delta$ given to the surroundings raises their entropy by $\Delta/kT$. The total must not fall, so $\ln C\lesssim\Delta/kT$, or

$$C\lesssim e^{\Delta/kT}.$$

With $\Delta=0.30$ eV and $kT=0.026$ eV the exponent is 11.5 and the estimate is $1.0\times10^5$. It leaves open which power of $\omega_2/\omega_1$ multiplies the exponential, what happens when the output is no longer dilute, and whether a device can reach the limit.

## Flux and the passive bound

Let $f$ be the mean number of photons per mode, the occupancy. Diffuse light has the same $f$ in every direction of the incident hemisphere. With two polarizations, the photon flux through a surface in vacuum is

$$J\,d\omega=2f\,\frac{k^2dk}{(2\pi)^3}\,c\int\cos\theta\,d\Omega ,$$

where $k$ is here the wavenumber. The angular integral over a hemisphere is $2\pi\int_0^1 u\,du=\pi$. Inserting $k=\omega/c$ and $c\,dk=d\omega$ gives

$$J(\omega)=\frac{\omega^2 f}{4\pi^2c^2}. \qquad (1)$$

This is a photon number per area, per time and per unit angular frequency. In a medium of index $n$ the wavenumber is $n\omega/c$, and the group velocity times $dk$ is still $d\omega$, so $J$ gains a factor $n^2$. Concentration ratios below compare fluxes in the same medium unless stated otherwise.

A static, lossless, linear optical system connects incoming amplitudes $a_i$ to outgoing amplitudes $\sum_i U_{ji}a_i$ at the same frequency, with $U$ unitary. If the incoming modes have random relative phases, the cross terms average to zero and

$$f_j^{\rm out}=\sum_i|U_{ji}|^2f_i\le\max_i f_i ,$$

because $\sum_i|U_{ji}|^2=1$. An output occupancy is a weighted average of input occupancies. A direct beam leaves most directions empty, and a lens can raise the flux on a receiver by filling those directions with light of the beam's occupancy. Diffuse light has filled them already. Its occupancy stays at $f$ or below, so by (1) the passive concentration is at most 1 in the same medium, or $n^2$ if the receiver is immersed in index $n$ and the light arrives from air.

The premise that fails in a luminescent plate is that the light evolves unitarily by itself. The dye changes the frequency, and its vibrations carry energy and entropy into the surroundings.

## The second-law limit

Both fields are taken to be chaotic light, whose photon-number distribution has the largest entropy for a given mean occupancy $f$. Maximizing $-\sum_m p_m\ln p_m$ at fixed normalization and mean, with two Lagrange multipliers, makes $\ln p_m$ linear in $m$. Then $p_m=(1-r)r^m$ with mean $r/(1-r)=f$, so $p_m=f^m/(1+f)^{m+1}$. Since $\ln p_m=m\ln f-(m+1)\ln(1+f)$ and the mean of $m$ is $f$,

$$S=-\sum_m p_m\ln p_m=(1+f)\ln(1+f)-f\ln f .$$

Differentiation gives $\ln(1+f)+1-\ln f-1$, so the entropy per added photon is

$$\frac{dS}{df}=\ln\!\left(1+\frac1f\right). \qquad (2)$$

Now move one photon from the incident field, with occupancy $f_1$ at $\omega_1$, to the emitted field, with occupancy $f_2$ at $\omega_2$. The dye is in a steady state and its own entropy does not change. The incident field loses the entropy (2), the emitted field gains it, and the surroundings receive the heat $\Delta$:

$$\ln\!\left(1+\frac1{f_2}\right)-\ln\!\left(1+\frac1{f_1}\right)+\frac{\Delta}{kT}\ge0 . \qquad (3)$$

This assumes that each emitted photon is paid for by one absorbed photon, and that each such conversion satisfies the second law by itself at the given occupancies. A process that pools the energy of two absorbed photons to emit one is not covered.

Write $x=e^{\Delta/kT}$. Exponentiating (3) and subtracting 1 gives

$$\frac1{f_2}\ge\frac{1+f_1}{f_1x}-1=\frac{1+f_1-f_1x}{f_1x}.$$

As long as the last numerator is positive, both sides can be inverted:

$$f_2\le\frac{f_1x}{1+f_1-f_1x}. \qquad (4)$$

The concentration is $C=J(\omega_2)/J(\omega_1)=(\omega_2/\omega_1)^2f_2/f_1$, hence

$$C\le\left(\frac{\omega_2}{\omega_1}\right)^2\frac{e^{\Delta/kT}}{1+f_1-f_1e^{\Delta/kT}} . \qquad (5)$$

For $f_1e^{\Delta/kT}\ll1$ the denominator is close to 1, and the limit becomes

$$C_{\max}=\left(\frac{\omega_2}{\omega_1}\right)^2e^{\Delta/kT}. \qquad (6)$$

The square comes from the smaller number of modes at the lower frequency. If energy flux is compared instead, each photon carries $\omega_2$ rather than $\omega_1$ and the square becomes a cube. Both statements are per unit frequency. For two narrow bands of different widths, the ratio of total fluxes contains the additional factor of emission width over absorption width.

## What is conserved and where the limit ends

Define a photon chemical potential by $f=1/(e^{(\omega-\mu)/kT}-1)$, which is the same as

$$\mu=\omega-kT\ln\!\left(1+\frac1f\right).$$

By (2), this is the photon energy minus $kT$ times the entropy per added photon, that is, the free energy per added photon relative to surroundings at $T$. Multiplying (3) by $kT$ and inserting $kT\ln(1+1/f)=\omega-\mu$ for each field gives

$$(\omega_2-\mu_2)-(\omega_1-\mu_1)+\omega_1-\omega_2=\mu_1-\mu_2\ge0 .$$

The flux per area can rise, but the free energy per added photon cannot. Ambient thermal radiation shows the consequence: it has $\mu_1=0$, so $\mu_2\le0$, and the plate gives out at most ambient thermal radiation at $\omega_2$. The exponential gain is of use only when the incident light is brighter than that background.

The denominator in (5) vanishes at the Stokes shift

$$\Delta_c=kT\ln\!\left(1+\frac1{f_1}\right), \qquad (7)$$

where $\mu_1=\omega_1-\Delta_c=\omega_2$. Beyond this point (3) sets no finite bound on $f_2$, and losses and the limited pump rate set the output. This threshold is not by itself a condition for population inversion, which requires that the upper level of the emission transition be kept fuller than the lower one despite spontaneous emission and nonradiative decay.

## An emitter that reaches the limit

Take an emitter with ground levels $g_0,g_1$ separated by $a$ and excited levels $e_0,e_1$ separated by $b$, none of them degenerate. Light at $\omega_1$ drives $g_0\leftrightarrow e_1$, with occupancy $f_1$ in every mode coupled to this transition, and the emitted field couples to $e_0\leftrightarrow g_1$. The level energies give $\omega_2=\omega_1-a-b$, so $\Delta=a+b$. Within each pair, the surroundings maintain thermal relaxation.

With no losses and no light extracted, the net current around the cycle is zero in the steady state and every transition balances separately. Let $p$ denote populations. For the driven transition, absorption $p_{g_0}f_1$ equals spontaneous plus stimulated emission $p_{e_1}(1+f_1)$. Together with the thermal ratios this gives

$$\frac{p_{e_1}}{p_{g_0}}=\frac{f_1}{1+f_1},\qquad \frac{p_{e_0}}{p_{e_1}}=e^{b/kT},\qquad \frac{p_{g_0}}{p_{g_1}}=e^{a/kT}.$$

The emission transition balances when $p_{e_0}(1+f_2)=p_{g_1}f_2$. The ratio $p_{e_0}/p_{g_1}$ is the product of the three ratios above, so

$$\frac{f_2}{1+f_2}=e^{(a+b)/kT}\frac{f_1}{1+f_1}. \qquad (8)$$

This is (3) with the equality sign. The limit is attainable, but at zero net current. For $a=b=0$ it gives $f_2=f_1$: in this emitter, absorption and re-emission without heat release do not concentrate diffuse light.

For incident light brighter than the ambient thermal radiation at $\omega_1$, nonradiative decay lowers the result. Let $\Gamma$ be the spontaneous rate of $e_1\to g_0$ and let $e_0$ decay to $g_0$ without light at rate $q\Gamma$. The reverse process, thermal excitation without light, is neglected; this requires $f_1$ to be much larger than $q\,e^{b/kT}$ times the ambient thermal occupancy at $\omega_1$. Still without extraction, the net absorption must supply this loss:

$$p_{g_0}f_1-p_{e_1}(1+f_1)=q\,p_{e_0}.$$

If relaxation is fast, $p_{e_0}=p_{e_1}e^{b/kT}$. Solving for $p_{e_1}/p_{g_0}$ with $f_1\ll1$ shows that this ratio, and with it $f_2/(1+f_2)$, is multiplied by

$$\frac1{1+q\,e^{b/kT}} . \qquad (9)$$

The exponential is the ratio of the populations in $e_0$, where the excitation can be lost, and $e_1$, from which it can be re-emitted at $\omega_1$. Fast relaxation maintains this ratio.

## A collector that delivers light

A useful plate must pass photons to a receiver. Let the front area be $G$ times the receiver area. The plate absorbs all incident light in its absorption band and has one chemical potential $\mu$ throughout and unit quantum yield. The receiver absorbs all light in the emission band that reaches it and reflects the absorption band. A front mirror passes the absorption band but leaks a fraction $t$ of the emission band; the other surfaces reflect perfectly. The two bands are narrow and equally wide, and the incident light is taken to lie in the absorption band only, so none enters through the leak.

Let $J_d$ be the delivered flux per area and $C=J_d/J_1$. A perfect absorber also emits through its front in the absorption band. For dilute light $f=e^{(\mu-\omega)/kT}$, and by (1) that returned flux is

$$J_d\left(\frac{\omega_1}{\omega_2}\right)^2e^{-\Delta/kT}=\frac{J_d}{C_{\max}} .$$

Per unit front area, the incident photons are either returned, leaked or delivered:

$$J_1=\frac{J_d}{C_{\max}}+t\,J_d+\frac{J_d}{G}.$$

Division by $J_d$ yields

$$\frac1C=\frac1G+\frac1{C_{\max}}+t . \qquad (10)$$

The fraction of incident photons delivered is $C/G$. For $G\ll C_{\max}$ and $t=0$ nearly all photons arrive and $C\approx G$. Approaching $C_{\max}$ needs $G\gg C_{\max}$, and then the delivered fraction tends to zero.

With no selective mirror, $t=1$ and $C<1$. If the receiver is immersed in index $n$ and the front faces air, the delivered flux is $n^2$ times the flux that would leave into air at the same $\mu$. The same balance then gives $C=n^2/(1/C_{\max}+t+n^2/G)$, which stays below the passive value $n^2$ at $t=1$. In this model a Stokes shift must therefore be combined with a mirror that traps the emission if the passive bound is to be exceeded. The conclusion rests on the single $\mu$, which requires that trapped light be reabsorbed often enough to equalize all directions. With weak reabsorption, total internal reflection can trap emission and take the concentration above $n^2$ without a selective mirror.

## Numbers

Take absorption at 2.50 eV, emission at 2.20 eV and $kT=0.026$ eV. The incident light comes from a thermal source with thermal energy 0.50 eV, diluted by $10^{-5}$ in spreading over the hemisphere. These are round model parameters. The input occupancy is

$$f_1=\frac{10^{-5}}{e^{2.50/0.50}-1}=6.78\times10^{-8}.$$

With $x=e^{0.30/0.026}=1.026\times10^5$, the product $f_1x$ is $6.96\times10^{-3}$, and (4) gives $f_2\le7.01\times10^{-3}$. To use (1) with energies in eV, replace $\omega/c$ by the photon energy over $\hbar c=1973$ eV Å. The input flux is then $2.76\times10^{-15}$ Å$^{-2}$ and the largest output flux $2.21\times10^{-10}$ Å$^{-2}$, a ratio of $8.0\times10^4$. In energy flux the ratio is $0.88$ times this, or $7.0\times10^4$. The passive bound in the same medium is 1.

At the limit, both fields have $\mu=2.07$ eV. The photons are far denser after conversion, yet the free energy per added photon is the same as before.

The effect of the Stokes shift at fixed absorption energy is as follows.

| $\Delta$ (eV) | $C_{\max}$, dilute (6) | full limit (5) |
|---|---|---|
| 0.1 | 43 | 43 |
| 0.2 | $1.9\times10^3$ | $1.9\times10^3$ |
| 0.3 | $7.9\times10^4$ | $8.0\times10^4$ |
| 0.4 | $3.4\times10^6$ | $5.0\times10^6$ |

The gap between the columns follows from (4): adding 1 to its right side gives $1+f_2=(1+f_1)/(1+f_1-f_1x)$, so the full limit exceeds the dilute one by the factor $(1+f_2)/(1+f_1)$. At 0.4 eV this factor is about 1.5, since $f_2$ has reached about 0.5. By (7) the finite limit ends at $\Delta_c=0.43$ eV.

For $a=b=0.15$ eV the factor $e^{b/kT}$ is 320. Loss ratios $q=0.001$, 0.01 and 0.1 then leave 0.76, 0.24 and 0.030 of the limiting occupancy. If the emission transition also has spontaneous rate $\Gamma$, $q=0.01$ means that about 99% of the decays from $e_0$ are radiative, and the occupancy without extraction still falls by a factor of four.

For the working collector, (10) with $C_{\max}=7.9\times10^4$ gives these values.

| $G$ | $t$ | $C$ | $C/G$ |
|---|---|---|---|
| $10^2$ | 0 | $1.0\times10^2$ | 1.0 |
| $10^4$ | 0 | $8.9\times10^3$ | 0.89 |
| $10^5$ | 0 | $4.4\times10^4$ | 0.44 |
| $10^4$ | $10^{-3}$ | $9.0\times10^2$ | 0.090 |
| $10^4$ | 1 | 1.0 | $1.0\times10^{-4}$ |

A mirror leak of one part in a thousand caps the concentration just below $10^3$, whatever the area ratio. It matters more here than the thermodynamic limit, because $t$ is about eighty times $1/C_{\max}$.

## Estimate and derivation compared

The entropy estimate gave $1.0\times10^5$; the full limit is $8.0\times10^4$, so the estimate is 28% too high relative to the full result. Two corrections make up the difference. The lower density of modes at the emission frequency multiplies the estimate by $(2.20/2.50)^2=0.774$, and the finite output occupancy raises the result by 0.7%. The exponential, which carries the physics of the heat release, was right from the start. What the estimate could not show is that the limit belongs to vanishing extraction, that it ceases to be finite at the threshold shift $\Delta_c$, and that a collector with a single chemical potential needs a selective mirror to exceed the passive bound.
